# Counting the optical phonons emitted by a hot electron: a numerical check

```python
# Result under test: an electron that releases energy dE to the lattice, a share s
# of it through optical phonons of energy w, emits on average s*dE/w more of these
# phonons than it absorbs.  For 0.7 eV and 60 meV the ratio dE/w is 11.7.
# Symbols: N = Bose occupation, kT = thermal energy, E = electron energy above the
# band edge, D60 and D45 = couplings (eV/m) of the 60 meV optical group and of the
# 45 meV group (large-wave-vector longitudinal acoustic intervalley phonons),
# Dac = acoustic deformation potential (eV), k = electron wave number,
# q = phonon wave number.  Energies are in eV, lengths in m, times in s.
# The material parameters are rough typical values for silicon.
import numpy as np
from scipy import constants as sc

released, w60, w45 = 0.7, 0.060, 0.045
D60, D45, Dac = 1.2e11, 4.0e10, 9.0
mass_ratio, sound, density = 0.32, 9.0e3, 2330.0
gap, alpha, field, doping = 1.12, 0.5, 1.0e6, 1.0e26
mass = mass_ratio * sc.m_e
kB = sc.k / sc.e
hbar_eV = sc.hbar / sc.e
k2_per_eV = 2 * mass * sc.e / sc.hbar**2          # k^2 = k2_per_eV * E

# golden-rule rate = prefactor * D^2 / w * sqrt(final energy) * (N+1 or N)
prefactor = (np.pi * sc.hbar * sc.e**1.5 * (2 * mass)**1.5
             / (4 * np.pi**2 * sc.hbar**3 * density))

step = 0.001
n_cells = 1200
E = (np.arange(n_cells) + 0.5) * step
rootE = np.sqrt(E)
k = np.sqrt(k2_per_eV * E)


def bose(w, T):
    return 1 / np.expm1(w / (kB * T))


def build(T, d60, d45, dac):
    """Transition rates on the energy grid, with emission/absorption per channel."""
    rates = np.zeros((n_cells, n_cells))

    def add(j, coupling):
        low = np.arange(n_cells - j)
        up = low + j
        N = bose(j * step, T)
        down_rate = coupling * (N + 1) * rootE[low]
        up_rate = coupling * N * rootE[up]
        rates[up, low] += down_rate
        rates[low, up] += up_rate
        emit, absorb = np.zeros(n_cells), np.zeros(n_cells)
        emit[up] = down_rate
        absorb[low] = up_rate
        return emit, absorb

    em60, ab60 = add(round(w60 / step), prefactor * d60**2 / w60)
    em45, ab45 = add(round(w45 / step), prefactor * d45**2 / w45)
    ac_power = np.zeros(n_cells)
    dq = step / (hbar_eV * sound)
    for j in range(1, 46):
        w = j * step
        q = w / (hbar_eV * sound)
        kl, ku = k[:-j], k[j:]
        allowed = (q <= kl + ku) & (q >= ku - kl)
        emit, absorb = add(j, allowed * prefactor * dac**2 * q**2 / w
                           * q * dq / (2 * kl * ku))
        ac_power += w * (emit - absorb)
    total = rates.sum(axis=1)
    generator = rates - np.diag(total)
    return generator, total, em60, ab60, em45, ab45, ac_power


def relax(T, d60, d45, dac):
    """Mean net phonon numbers and acoustic energy gathered until equilibrium."""
    model = build(T, d60, d45, dac)
    generator, total, em60, ab60, em45, ab45, ac_power = model
    weight = rootE * np.exp(-E / (kB * T))
    weight /= weight.sum()
    start = released + weight @ E
    scale = 1e13
    matrix = -generator / scale + np.outer(np.ones(n_cells), weight)
    sources = np.column_stack([em60 - ab60, em45 - ab45, ac_power]) / scale
    solution = np.linalg.solve(matrix, sources)
    values = [np.interp(start, E, solution[:, c]) for c in range(3)]
    return values, start, weight @ E, model


T = 300.0
kT = kB * T
N60 = bose(w60, T)
ideal = released / w60

# Full model at 300 K
(n60, n45, e_ac), start, thermal, model = relax(T, D60, D45, Dac)
generator, total, em60, ab60, em45, ab45, ac_power = model
assert abs(thermal / (1.5 * kT) - 1) < 0.01
assert abs(n60 * w60 + n45 * w45 + e_ac - released) < 1e-6
share = n60 * w60 / released

# Acoustic power: sum over transitions against the closed formula.
# Averaging over a window removes the sawtooth from the grid.
window = (E > 0.3) & (E < 0.9)
formula_power = prefactor * Dac**2 * 2 * k**2 * rootE * (1 - 2 * kT / E)
power_ratio = ac_power[window].sum() / formula_power[window].sum()
assert abs(power_ratio - 1) < 0.05

# Share formula against the master equation.  The formula ignores the threshold
# for emission near the band edge, worth a fraction of one quantum.
B = D60**2 + D45**2
c = 2 * k2_per_eV * Dac**2
share_formula = (D60**2 / (c * released)
                 * np.log((B + c * start) / (B + c * thermal)))
assert abs(share - share_formula) < 0.05

# Nearly one mode: the count returns to dE/w within one quantum
(n_single, _, _), _, _, _ = relax(T, D60, 0.0, 0.1 * Dac)
assert abs(n_single - ideal) < 1.0
assert n60 < n_single

# Warmer lattice: occupation nearly doubles, the net count hardly moves
(n60_hot, _, _), _, _, _ = relax(400.0, D60, D45, Dac)
N60_hot = bose(w60, 400.0)
assert N60_hot / N60 > 1.8 and abs(n60_hot - n60) < 0.6

# Biased walk with constant densities of states: counts for going down M quanta
M, top = 12, 80
p_up = N60 / (2 * N60 + 1)
walk = np.eye(top)
for i in range(top):
    if i > 0:
        walk[i, i - 1] -= 1 - p_up
    walk[i, min(i + 1, top - 1)] -= p_up
absorbed_walk = np.linalg.solve(walk, np.full(top, p_up))[M - 1]
emitted_walk = np.linalg.solve(walk, np.full(top, 1 - p_up))[M - 1]
assert abs(absorbed_walk - M * N60) < 1e-6
assert abs(emitted_walk - M * (N60 + 1)) < 1e-6

# Chance of climbing to the gap energy before falling to the band edge
climb = int(np.ceil((gap - start) / w60))
size = M + climb - 1
ruin = np.eye(size)
for i in range(size):
    if i > 0:
        ruin[i, i - 1] -= 1 - p_up
    if i < size - 1:
        ruin[i, i + 1] -= p_up
rhs = np.zeros(size)
rhs[-1] = p_up
chance_solved = np.linalg.solve(ruin, rhs)[M - 1]
chance = np.exp(-climb * w60 / kT)
assert abs(chance_solved / chance - 1) < 1e-4

# Descent until the electron first lies below one optical quantum
above = E > w60
sub = -generator[np.ix_(above, above)] / 1e13
first = np.linalg.solve(sub, np.column_stack(
    [np.ones(above.sum()), em60[above], ab60[above]]) / 1e13)
cool_time, gross_em, gross_ab = [np.interp(start, E[above], first[:, i])
                                 for i in range(3)]

# Sizes of some neglected effects.  Energy loss to the drain electrons is not
# included.  At this doping it far exceeds the loss to phonons, so the phonon
# counts hold for a lone electron, not for one in such a drain.
mid_rate = np.interp(0.35, E, total)
field_gain = sc.e * field**2 / (mass * mid_rate) * cool_time
fermi = (3 * np.pi**2 * doping / 6)**(2 / 3) / k2_per_eV
path = np.linspace(thermal, start, 2001)
share_nonpar = np.mean(D60**2 / (B + c * path * (1 + alpha * path)))

print(f"released energy: {released:.2f} eV; phonon: {w60*1e3:.0f} meV")
print(f"ideal net count dE/w: {ideal:.2f}")
print(f"ideal count for 55 meV: {released/0.055:.1f}; 65 meV: {released/0.065:.1f}")
print(f"temperature: {T:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"thermal mean energy 3kT/2: {1.5*kT*1e3:.1f} meV")
print(f"start energy above band edge: {start:.3f} eV")
print(f"occupation N at 300 K: {N60:.4f}; at 400 K: {N60_hot:.4f}")
print(f"ratio (N+1)/N at 300 K: {(N60+1)/N60:.2f}")
print(f"walk formula for dE/w quanta, emitted: {ideal*(N60+1):.2f}")
print(f"walk formula for dE/w quanta, absorbed: {ideal*N60:.2f}")
print(f"walk solved for {M} quanta, emitted: {emitted_walk:.3f}")
print(f"walk solved for {M} quanta, absorbed: {absorbed_walk:.3f}")
print(f"mass: {mass_ratio:.2f} m_e; density: {density/1e3:.2f} g/cm3")
print(f"coupling 60 meV group: {D60/1e10:.0f}e8 eV/cm")
print(f"coupling {w45*1e3:.0f} meV group: {D45/1e10:.0f}e8 eV/cm")
print(f"deformation potential: {Dac:.0f} eV; sound: {sound/1e3:.0f} km/s")
print(f"acoustic power, rates over formula: {power_ratio:.3f}")
print(f"net 60 meV phonons, full model: {n60:.2f}")
print(f"net 45 meV phonons, full model: {n45:.2f}")
print(f"energy to 60 meV group: {n60*w60*1e3:.0f} meV")
print(f"energy to 45 meV group: {n45*w45*1e3:.0f} meV")
print(f"energy to intravalley acoustic phonons: {e_ac*1e3:.0f} meV")
print(f"share of 60 meV group, full model: {share:.3f}")
print(f"share of 60 meV group, formula: {share_formula:.3f}")
print(f"net count from share formula: {share_formula*ideal:.2f}")
print(f"net count, 60 meV group and weak acoustic only: {n_single:.2f}")
print(f"net 60 meV phonons at 400 K: {n60_hot:.2f}")
print(f"emitted 60 meV phonons until E < 60 meV: {gross_em:.2f}")
print(f"absorbed 60 meV phonons until E < 60 meV: {gross_ab:.2f}")
print(f"mean time until E < 60 meV: {cool_time*1e12:.2f} ps")
print(f"total scattering rate at 0.35 eV: {mid_rate/1e12:.1f} per ps")
print(f"residual field: {field/1e5:.0f} kV/cm")
print(f"energy gained from field, random initial direction: {field_gain*1e3:.0f} meV")
print(f"field gain in 60 meV quanta: {field_gain/w60:.2f}")
print(f"gap energy: {gap:.2f} eV; net absorptions to reach it: {climb}")
print(f"chance of that climb (constant density of states): {chance:.1e}")
print(f"drain doping: {doping/1e6:.0e} cm^-3; Fermi energy: {fermi*1e3:.0f} meV")
print(f"Fermi energy less 3kT/2, in quanta: {(fermi-1.5*kT)/w60:.2f}")
print(f"non-parabolicity: {alpha:.1f} per eV; share then, formula: {share_nonpar:.3f}")
print("all assertions hold")
```

Running it gives:

```
released energy: 0.70 eV; phonon: 60 meV
ideal net count dE/w: 11.67
ideal count for 55 meV: 12.7; 65 meV: 10.8
temperature: 300 K; kT: 25.85 meV
thermal mean energy 3kT/2: 38.8 meV
start energy above band edge: 0.739 eV
occupation N at 300 K: 0.1089; at 400 K: 0.2127
ratio (N+1)/N at 300 K: 10.18
walk formula for dE/w quanta, emitted: 12.94
walk formula for dE/w quanta, absorbed: 1.27
walk solved for 12 quanta, emitted: 13.306
walk solved for 12 quanta, absorbed: 1.306
mass: 0.32 m_e; density: 2.33 g/cm3
coupling 60 meV group: 12e8 eV/cm
coupling 45 meV group: 4e8 eV/cm
deformation potential: 9 eV; sound: 9 km/s
acoustic power, rates over formula: 0.993
net 60 meV phonons, full model: 10.09
net 45 meV phonons, full model: 1.58
energy to 60 meV group: 606 meV
energy to 45 meV group: 71 meV
energy to intravalley acoustic phonons: 23 meV
share of 60 meV group, full model: 0.865
share of 60 meV group, formula: 0.871
net count from share formula: 10.17
net count, 60 meV group and weak acoustic only: 11.67
net 60 meV phonons at 400 K: 10.11
emitted 60 meV phonons until E < 60 meV: 11.66
absorbed 60 meV phonons until E < 60 meV: 1.49
mean time until E < 60 meV: 1.10 ps
total scattering rate at 0.35 eV: 23.0 per ps
residual field: 10 kV/cm
energy gained from field, random initial direction: 26 meV
field gain in 60 meV quanta: 0.44
gap energy: 1.12 eV; net absorptions to reach it: 7
chance of that climb (constant density of states): 8.8e-08
drain doping: 1e+20 cm^-3; Fermi energy: 74 meV
Fermi energy less 3kT/2, in quanta: 0.59
non-parabolicity: 0.5 per eV; share then, formula: 0.865
all assertions hold
```
